# Why LDA overestimates the polarizability of helium: potential against kernel: a numerical check

```python
"""Why LDA overestimates the static dipole polarizability of helium.

Result under test: for two electrons in one orbital, the response follows from
the density n and the kernel f alone,
    alpha = b^T (K + F)^-1 b,   delta n = 2 n G,
    K = int n grad G_i . grad G_j,  b = int z 2 n G_i,
    F = double integral of (2 n G_i) f (2 n G_j).
Putting a near-exact density in place of the LDA density, with the LDA kernel
form kept, removes most of the LDA error.
Symbols: eps = orbital energy, I = ionization energy, alpha_s = response with
no kernel, w_mean = (4/3)<r^2>/alpha_s. Atomic units (hartree, bohr).
The reference is full CI (FCI) in a finite s,p,d,f Gaussian basis.
"""
import numpy as np
from scipy.linalg import eigh
from scipy.special import eval_genlaguerre, gamma
from scipy.interpolate import CubicSpline
from scipy.constants import physical_constants
from pyscf import gto, scf, dft

XC = 'lda,vwn'

# Radial Gauss-Legendre grid with a spectral cumulative integral
NPTS, RMAX = 200, 40.0
x, wx = np.polynomial.legendre.leggauss(NPTS)
r = RMAX * ((1 + x) / 2)**2
jac = RMAX * (1 + x) / 2
w = wx * jac
P = np.polynomial.legendre.legvander(x, NPTS)
B = np.empty((NPTS, NPTS))
B[:, 0] = x + 1
for k in range(1, NPTS):
    B[:, k] = (P[:, k + 1] - P[:, k - 1]) / (2 * k + 1)
inner = (B @ ((np.arange(NPTS) + 0.5)[:, None] * P[:, :NPTS].T * wx)) * jac
outer = w[None, :] - inner


def hartree(n):
    return 4 * np.pi * (inner @ (n * r**2) / r + outer @ (n * r))


def lda(n):
    """LDA potential and kernel at density n."""
    _, v, f, _ = dft.libxc.eval_xc(XC, np.ascontiguousarray(n), spin=0, deriv=2)
    return np.ravel(v[0]), np.ravel(f[0])


def radial_set(l, size=20, beta=1.6):
    """Laguerre functions u(r) and their derivatives."""
    k = np.arange(size)[:, None]
    a = 2.0 * l + 2
    norm = np.sqrt((2 * beta)**(2 * l + 3) * gamma(k + 1.0) / gamma(k + a + 1))
    env = norm * r**(l + 1) * np.exp(-beta * r)
    y = 2 * beta * r
    slope = np.where(k > 0, eval_genlaguerre(np.maximum(k - 1, 0), a + 1, y), 0)
    u = env * eval_genlaguerre(k, a, y)
    return u, -2 * beta * env * slope + u * ((l + 1) / r - beta)


SETS = [radial_set(0), radial_set(1)]


def channel(l, v):
    """Eigenstates of angular momentum l in the potential v."""
    u, du = SETS[l]
    h = 0.5 * (du * w) @ du.T + (u * w * (v + l * (l + 1) / (2 * r**2))) @ u.T
    e, c = eigh(h, (u * w) @ u.T)
    return e, c.T @ u, c.T @ du


def ground_state(xc_rule):
    """Self-consistent helium with v_xc = xc_rule(n, v_H)."""
    n = 2 * 1.7**3 / np.pi * np.exp(-3.4 * r)
    for _ in range(100):
        vh = hartree(n)
        v = -2 / r + vh + xc_rule(n, vh)
        e, u, du = channel(0, v)
        new = u[0]**2 / (2 * np.pi * r**2)
        change = 4 * np.pi * np.sum(w * r**2 * abs(new - n))
        n = 0.5 * n + 0.5 * new
    assert change < 1e-7
    dn = u[0] * du[0] / (np.pi * r**2) - 2 * new / r
    return dict(n=new, dn=dn, eps=e[0], v=v, u=u[0])


def alpha_from_density(n, coulomb=0.0, f=None, size=12, q=2.4):
    """Response from the density; coulomb scales the Hartree kernel."""
    k = np.arange(size)[:, None]
    poly = eval_genlaguerre(k, 4.0, q * r)
    slope = np.where(k > 0, eval_genlaguerre(np.maximum(k - 1, 0), 5.0, q * r), 0)
    g, dg = r * poly, poly - q * r * slope
    d = 2 * n * g
    m = (dg * (n * r**2 * w)) @ dg.T + 2 * (g * (n * w)) @ g.T
    if coulomb:
        pot = 4 * np.pi / 3 * ((d * r**3) @ inner.T / r**2 + r * (d @ outer.T))
        m = m + coulomb * (d * (w * r**2)) @ pot.T
    if f is not None:
        m = m + (d * (w * r**2 * f)) @ d.T
    m = 0.5 * (m + m.T)
    b = d @ (w * r**3)
    scale = 1 / np.sqrt(np.diag(m))
    sol = np.linalg.solve(m * np.outer(scale, scale), b * scale)
    return 4 * np.pi / 3 * np.dot(b * scale, sol)


def mean_vxc_from_level(n, dn, eps):
    """Density-averaged v_xc from eps = t + <v_ext + v_H + v_xc>."""
    t = 4 * np.pi * np.sum(w * r**2 * dn**2 / (16 * np.maximum(n, 1e-60)))
    rest = 2 * np.pi * np.sum(w * r**2 * n * (-2 / r + hartree(n)))
    return eps - t - rest


def average(n, q):
    return 2 * np.pi * np.sum(w * r**2 * n * q)


# Gaussian basis and full CI for the two interacting electrons
shells = [(0, 0.07, 2.6, 10), (1, 0.05, 2.5, 7), (2, 0.10, 2.5, 5), (3, 0.25, 2.8, 3)]
basis = [[l, [a * q**k, 1.0]] for l, a, q, cnt in shells for k in range(cnt)]
mol = gto.M(atom='He 0 0 0', basis={'He': basis}, verbose=0)
ls, ms = [], []
for ib in range(mol.nbas):
    l = int(mol.bas_angular(ib))
    labels = [1, -1, 0] if l == 1 else list(range(-l, l + 1))
    ls += [l] * len(labels)
    ms += labels
ls, ms = np.array(ls), np.array(ms)
S = mol.intor('int1e_ovlp')
h1 = mol.intor('int1e_kin') + mol.intor('int1e_nuc')
zmat = mol.intor('int1e_r')[2]
eri = mol.intor('int2e').reshape((mol.nao,) * 4)


def full_ci(lmax):
    """Ground energy, polarizability and one-particle density matrix."""
    ok = (ms[:, None] == ms[None, :]) & (ls[:, None] <= lmax) & (ls[None, :] <= lmax)
    i, j = np.nonzero(ok)
    ii, jj = np.ix_(i, i), np.ix_(j, j)
    ham = h1[ii] * S[jj] + S[ii] * h1[jj]
    ham += eri[i[:, None], i[None, :], j[:, None], j[None, :]]
    zz = zmat[ii] * S[jj] + S[ii] * zmat[jj]
    e, c = eigh(ham, S[ii] * S[jj])
    moments = c.T @ (zz @ c[:, 0])
    alpha = 2 * np.sum(moments[1:]**2 / (e[1:] - e[0]))
    C = np.zeros_like(S)
    C[i, j] = c[:, 0]
    return e[0], alpha, C @ S @ C.T


e_ci, alpha_ci, dm_ci = full_ci(3)
e_spd, alpha_spd, _ = full_ci(2)
del eri
assert e_ci < e_spd and abs(alpha_ci - alpha_spd) < 0.01
ionization = -2.0**2 / 2 - e_ci      # He+ has the energy -Z^2/2
coords = np.column_stack([0 * r, 0 * r, r])
ao = mol.eval_gto('GTOval_sph_deriv1', coords)
n_ci = 2 * np.sum((ao[0] @ dm_ci) * ao[0], axis=1)
dn_ci = 4 * np.sum((ao[0] @ dm_ci) * ao[3], axis=1)
assert abs(4 * np.pi * np.sum(w * r**2 * n_ci) - 2) < 1e-5

# Kohn-Sham ground states
L = ground_state(lambda n, vh: lda(n)[0])
X = ground_state(lambda n, vh: -vh / 2)
shift = ionization + L['eps']
T = ground_state(lambda n, vh: np.maximum(lda(n)[0] - shift, -1 / r))

# Density-only formula: hydrogen, then a sum over states in the LDA potential
alpha_h = alpha_from_density(np.exp(-2 * r) / np.pi)
assert abs(alpha_h - 4.5) < 1e-5
ep, up, _ = channel(1, L['v'])
gap = ep - L['eps']
dip2 = (up @ (w * r * L['u']))**2 / 3
alpha_sos = 4 * np.sum(dip2 / gap)
f_sum = 4 * np.sum(dip2 * gap)
assert abs(alpha_sos - alpha_from_density(L['n'])) < 2e-3
assert abs(f_sum - 2) < 0.01
assert ep[0] > 0                     # LDA helium binds no p level
gap_x = channel(1, X['v'])[0][0] - X['eps']


def finite_field(mf, field=0.003):
    """Polarizability from the induced dipole of a Gaussian-basis calculation."""
    mf.conv_tol = 1e-11
    mf.get_hcore = lambda *args: h1 + field * zmat
    mf.kernel()
    return -np.sum(mf.make_rdm1() * zmat) / field, mf.mo_energy[0]


ks = dft.RKS(mol)
ks.xc = XC
ks.grids.level = 4
ff_lda, eps_ff_lda = finite_field(ks)
ff_hf, eps_ff_hf = finite_field(scf.RHF(mol))

# Three densities, four kernels
densities = {'LDA': L['n'], 'EXX': X['n'], 'FCI': n_ci}
levels = {'LDA': L['eps'], 'EXX': X['eps'], 'FCI': -ionization}
table = {}
for name, n in densities.items():
    table[name] = (alpha_from_density(n), alpha_from_density(n, 1.0),
                   alpha_from_density(n, 1.0, lda(n)[1]),
                   alpha_from_density(n, 0.5))
alpha_lda = table['LDA'][2]
assert abs(alpha_lda - ff_lda) < 0.01 and abs(L['eps'] - eps_ff_lda) < 2e-3
assert abs(table['EXX'][3] - ff_hf) < 0.01 and abs(X['eps'] - eps_ff_hf) < 2e-3

# Depth of the exchange-correlation potential
depth_lda = mean_vxc_from_level(L['n'], L['dn'], L['eps'])
assert abs(depth_lda - average(L['n'], lda(L['n'])[0])) < 1e-4
depth_ci = mean_vxc_from_level(n_ci, dn_ci, -ionization)
depth_lda_on_ci = average(n_ci, lda(n_ci)[0])
assert depth_ci < depth_lda_on_ci - 0.1

# Split of the LDA error and the tail experiment
potential_part = alpha_lda - table['FCI'][2]
kernel_part = table['FCI'][2] - alpha_ci
assert potential_part > 3 * abs(kernel_part)
assert table['LDA'][3] > alpha_ci + 0.1
frozen = alpha_from_density(n_ci, 1.0, lda(L['n'])[1])
alpha_tail = alpha_from_density(T['n'], 1.0, lda(T['n'])[1])
alpha_tail_s = alpha_from_density(T['n'])
assert alpha_tail < alpha_lda

print('Atomic units: energies in hartree, polarizabilities in bohr^3')
print(f'FCI energy of He, s,p,d,f basis: {e_ci:.5f}; without f: {e_spd:.5f}')
print(f'FCI polarizability: {alpha_ci:.4f}; without f: {alpha_spd:.4f}')
print(f'ionization energy I from FCI: {ionization:.4f}')
print(f'hydrogen test, density-only formula: {alpha_h:.5f}')
print(f'LDA alpha_s: sum over states {alpha_sos:.4f}, density-only {table["LDA"][0]:.4f}')
print(f'LDA oscillator-strength sum: {f_sum:.4f}')
print(f'finite-field checks: LDA {ff_lda:.4f}, Hartree-Fock {ff_hf:.4f}')
for name, n in densities.items():
    r2 = average(n, r**2)
    a_s = table[name][0]
    print(f'{name} density: eps {levels[name]:.4f}, <r^2> per electron {r2:.4f} bohr^2,')
    print(f'    alpha_s {a_s:.4f}, w_mean {4 * r2 / 3 / a_s:.4f}')
print(f'first s-p gap, exact-exchange (EXX) potential: {gap_x:.4f}')
print(f'mean v_xc, LDA on its own density: {depth_lda:.4f}')
print(f'mean v_xc on FCI density: from level -I {depth_ci:.4f}, LDA {depth_lda_on_ci:.4f}')
v_l = CubicSpline(r, lda(L['n'])[0])
v_x = CubicSpline(r, -hartree(X['n']) / 2)
for radius in (0.5, 1.0, 2.0, 4.0):
    print(f'r = {radius:.1f} bohr: v_xc LDA {v_l(radius):.4f}, v_x EXX {v_x(radius):.4f}')
print('alpha by density and kernel:')
for name, row in table.items():
    print(f'{name} density: none {row[0]:.4f}, Hartree {row[1]:.4f},')
    print(f'    Hartree+LDA {row[2]:.4f}, Hartree+exact exchange {row[3]:.4f}')
print(f'total LDA error: {alpha_lda - alpha_ci:.4f}')
print(f'part from potential and density: {potential_part:.4f}')
print(f'part from LDA kernel on FCI density: {kernel_part:.4f}')
print(f'FCI density, kernel values of LDA density: {frozen:.4f}')
print(f'tail experiment: inner shift {shift:.4f}, eps {T["eps"]:.4f}')
print(f'    <r^2> per electron {average(T["n"], r**2):.4f} bohr^2')
print(f'    alpha_s {alpha_tail_s:.4f}, alpha with LDA kernel {alpha_tail:.4f}')
a3 = (physical_constants['Bohr radius'][0] * 1e10)**3
print(f'main results in cubic angstrom: LDA {alpha_lda * a3:.4f}, FCI {alpha_ci * a3:.4f}')
print('verified')
```

Running it gives:

```
Atomic units: energies in hartree, polarizabilities in bohr^3
FCI energy of He, s,p,d,f basis: -2.90285; without f: -2.90249
FCI polarizability: 1.3848; without f: 1.3836
ionization energy I from FCI: 0.9028
hydrogen test, density-only formula: 4.50000
LDA alpha_s: sum over states 1.8075, density-only 1.8075
LDA oscillator-strength sum: 2.0000
finite-field checks: LDA 1.6577, Hartree-Fock 1.3225
LDA density: eps -0.5704, <r^2> per electron 1.2865 bohr^2,
    alpha_s 1.8075, w_mean 0.9490
EXX density: eps -0.9180, <r^2> per electron 1.1848 bohr^2,
    alpha_s 1.4871, w_mean 1.0623
FCI density: eps -0.9028, <r^2> per electron 1.1946 bohr^2,
    alpha_s 1.5187, w_mean 1.0488
first s-p gap, exact-exchange (EXX) potential: 0.7905
mean v_xc, LDA on its own density: -0.6377
mean v_xc on FCI density: from level -I -1.0084, LDA -0.6525
r = 0.5 bohr: v_xc LDA -0.8696, v_x EXX -1.2961
r = 1.0 bohr: v_xc LDA -0.5138, v_x EXX -0.8939
r = 2.0 bohr: v_xc LDA -0.2064, v_x EXX -0.4957
r = 4.0 bohr: v_xc LDA -0.0413, v_x EXX -0.2500
alpha by density and kernel:
LDA density: none 1.8075, Hartree 1.4625,
    Hartree+LDA 1.6576, Hartree+exact exchange 1.6101
EXX density: none 1.4871, Hartree 1.1988,
    Hartree+LDA 1.3545, Hartree+exact exchange 1.3222
FCI density: none 1.5187, Hartree 1.2255,
    Hartree+LDA 1.3852, Hartree+exact exchange 1.3511
total LDA error: 0.2728
part from potential and density: 0.2724
part from LDA kernel on FCI density: 0.0004
FCI density, kernel values of LDA density: 1.3775
tail experiment: inner shift 0.3324, eps -0.8879
    <r^2> per electron 1.2323 bohr^2
    alpha_s 1.6160, alpha with LDA kernel 1.4722
main results in cubic angstrom: LDA 0.2456, FCI 0.2052
verified
```
